# Edge Electrostatics and Incompressible Strip Widths in the Quantum Hall Regime

## A width that halves when the gap is quartered

Take a gated two-dimensional electron gas with bulk density $3.00\times10^{11}\ \mathrm{cm^{-2}}$ in a field of 4.50 T. Near its edge, a numerical solution of the equilibrium conditions contains a strip of constant density about 103 nm wide. With the density profile and the strip's filling held fixed, dividing the energy gap by four reduces the width to about 52 nm, and dividing it by four again reduces it to about 26 nm. Why does the width follow the square root of the gap?

A rough argument gives the power. Freezing the density over a width $a$, where it would otherwise have gradient $n'$, displaces a charge per area of order $en'a$. This makes a field of order $en'a/(\kappa\varepsilon_0)$ and a voltage of order $en'a^2/(\kappa\varepsilon_0)$. Equating that voltage to $\Delta E/e$ gives $a\propto\sqrt{\Delta E/n'}$. The factor requires the solution of two boundary-value problems: one for the edge at zero magnetic field, one for the strip.

## The model

Everything is uniform along the edge, and all charges lie in the plane $z=0$ between dielectrics $\varepsilon_1$ and $\varepsilon_2$. A gate fills $x<-l$, the interval $|x|<l$ contains no electrons, and the gas fills $x>l$. Positive donors of uniform sheet density $n_0$ occupy the region outside the gate. The charge of an electron is $-e$, with $e>0$.

The gate has electrostatic potential $-|V_g|$ relative to the gas. This is the whole potential difference, including any built-in part, so it need not equal the voltage applied at the terminals.

For charges in the plane, the potential $\phi$ is even in $z$: an even function satisfies Laplace's equation on both sides and all conditions in the plane. Thus $E_z(0^-)=-E_z(0^+)$, and Gauss's law gives

$$\sigma=\varepsilon_0(\varepsilon_1+\varepsilon_2)E_z(0^+)=2\kappa\varepsilon_0E_z(0^+),\qquad \kappa=\frac{\varepsilon_1+\varepsilon_2}{2}.$$

At zero magnetic field the gas is treated as a perfect conductor. This requires $l$ to be much longer than its screening length. Here the lengths are 163.0 and 2.74 nm.

In the upper half-plane let $w=x+iz$ and

$$f(w)=E_x-iE_z .$$

Since $\mathbf E=-\nabla\phi$ and $\phi$ is harmonic, $f$ is analytic.

## The edge at zero magnetic field

On the gate and on the gas the potential is constant, so $E_x=0$ and $f$ is imaginary. In the gap the charge is that of the donors, so

$$E_z=E_0\equiv\frac{en_0}{2\kappa\varepsilon_0}.$$

Hence $h=f+iE_0$ is real in the gap and imaginary on both conductors. Deep in the gas the net charge vanishes, so $f\to0$ and $h\to iE_0$. A function with these properties is

$$h_0=iE_0\sqrt{\frac{w-l}{w+l}} .$$

The phases confirm it. For $x>l$ the root is positive. In the gap $w-l$ has argument $\pi$, so the root is $i\sqrt{(l-x)/(l+x)}$ and $h_0$ is real. For $x<-l$ both arguments are $\pi$ and the root is positive again.

The behaviour at the two ends makes this solution unique. At the gate edge, finite field energy permits an inverse-square-root singularity. At the edge of the gas, $h$ must be bounded. To see why, add the term $ic/\sqrt{w^2-l^2}$:

- For $x>l$ it gives $E_z=-c/\sqrt{x^2-l^2}$, which changes the electron density by an amount of the sign of $c$. If $c<0$, the density becomes negative near the edge.
- In the gap it gives $E_x=c/\sqrt{l^2-x^2}$. If $c>0$, the force $-eE_x$ pulls electrons out into the gap, so the edge is not in equilibrium.

Thus $c=0$. Now $h/h_0$ is real on the whole real axis, so reflection extends it to the full plane. Its possible singularities at $\pm l$ are weaker than poles and therefore removable, and it tends to 1 at infinity. It is then constant, $h=h_0$, and

$$f=-iE_0\left[1-\sqrt{\frac{w-l}{w+l}}\right].$$

For $x>l$ the net charge is $e(n_0-n)=2\kappa\varepsilon_0E_z=en_0\left[1-\sqrt{(x-l)/(x+l)}\right]$, so

$$\boxed{n(x)=n_0\sqrt{\frac{x-l}{x+l}}}$$

In the gap, $E_x=-E_0\sqrt{(l-x)/(l+x)}$. With $x=l\cos\theta$ the root is $\tan(\theta/2)$, and $\tan(\theta/2)\sin\theta=1-\cos\theta$. The potential difference is therefore

$$|V_g|=-\int_{-l}^{l}E_x\,dx=E_0l\int_0^\pi(1-\cos\theta)\,d\theta=\pi E_0l,$$

$$l=\frac{2\kappa\varepsilon_0|V_g|}{\pi en_0}.$$

As a test, direct Coulomb integration of the charge distribution gave $3.141593\,E_0l$ for this drop.

## Where a strip forms, and the gradient there

Let a gap in the energy spectrum occur at density $n_k$, and put $s=n_k/n_0<1$. Setting $n(x_k)=n_k$ gives $s^2(x_k+l)=x_k-l$, hence

$$x_k=l\,\frac{1+s^2}{1-s^2},\qquad x_k-l=\frac{2ls^2}{1-s^2},\qquad x_k+l=\frac{2l}{1-s^2}.$$

The logarithmic derivative of the profile is

$$\frac{n'}{n}=\frac12\left(\frac1{x-l}-\frac1{x+l}\right)=\frac{l}{x^2-l^2}.$$

At $x_k$ the denominator is $4l^2s^2/(1-s^2)^2$, and $n=n_0s$, so

$$n'(x_k)=\frac{n_0(1-s^2)^2}{4ls}.$$

## Equilibrium in a quantising field

In equilibrium

$$\mu_{\rm ch}(n)-e\phi=\text{constant},$$

where $\mu_{\rm ch}$ is the local chemical potential. At low temperature, with sharp levels and no interaction corrections within a level, $\mu_{\rm ch}$ is constant while a level fills. It jumps upward by $\Delta E$ when the density passes $n_k$.

A region with a partly filled level is compressible. Its density can adjust at constant $\mu_{\rm ch}$, so its potential is flat. A strip in which the density stays at $n_k$ is incompressible, and there $\mu_{\rm ch}$ may take any value within the gap. On crossing the strip towards the bulk, $\mu_{\rm ch}$ rises by $\Delta E$, so $\phi$ rises by $\Delta E/e$.

This local description requires the strip to be much wider than the magnetic length $\ell_B=\sqrt{\hbar/(eB)}$, which sets the extent of the orbitals.

## The field of one strip

Let $u=x-x_k$. If the strip is narrow compared with the length over which $n'$ varies and with its distance from the edge, the zero-field density is $n_k+n'u$. The added charge, relative to that state, is

$$\delta\sigma=-e\,(n-n_k-n'u).$$

Inside the strip $n=n_k$ and $\delta\sigma=en'u$. The added field, again written $f=E_x-iE_z$ but with $w=u+iz$, therefore obeys

$$E_z=Gu,\qquad G=\frac{en'}{2\kappa\varepsilon_0}\qquad\text{(strip)},$$

and $E_x=0$ outside. The combination $h=f+iGw$ is real in the strip and imaginary outside it.

The ends $u_1<u_2$ are not yet known, but $h$ must be bounded at both. Suppose $h\simeq iC/\sqrt{w-u_2}$ near the right end:

- Just outside, $E_z=-C/\sqrt{u-u_2}$. If $C<0$, the density falls below $n_k$ in a region whose upper level should be partly filled. That is a contradiction.
- Just inside, $\sqrt{w-u_2}=i\sqrt{u_2-u}$, so $E_x=C/\sqrt{u_2-u}$. If $C>0$, the potential falls towards the end, so just inside it exceeds the bulk value. The total rise then exceeds $\Delta E/e$, and electrons would enter the upper level.

The left end follows by exchanging the roles of electrons and empty states. The bounded solution is

$$h=iG\sqrt{(w-u_1)(w-u_2)} .$$

It is unique by the argument used for the edge: the ratio of any other solution to it is real on the axis, has no poles and tends to 1. At large $w$,

$$f=h-iGw\to-\tfrac12iG(u_1+u_2).$$

The added field must decay, so $u_1=-u_2=-b$. To this order the strip is centred on $x_k$, and

$$f=-iG\left[w-\sqrt{w^2-b^2}\right].$$

In the strip the root is $i\sqrt{b^2-u^2}$, hence $E_x=-G\sqrt{b^2-u^2}$. The area of a half-disc gives the voltage:

$$\phi(b)-\phi(-b)=G\int_{-b}^{b}\sqrt{b^2-u^2}\,du=\frac{\pi Gb^2}{2}=\frac{\Delta E}{e}.$$

Solving for $b$ and inserting $G$,

$$b^2=\frac{2\Delta E}{\pi eG}=\frac{4\kappa\varepsilon_0\Delta E}{\pi e^2n'} .$$

The full width is $a_k=2b$, so

$$\boxed{a_k=\sqrt{\frac{16\,\kappa\varepsilon_0\,\Delta E}{\pi e^2\,n'(x_k)}}}$$

In Hartree units $4\pi\varepsilon_0=1$ and $e=1$, which gives $a_k^2=4\kappa\Delta E/(\pi^2n')$. In Gaussian units, if the vacuum permittivity is neglected beside that of the semiconductor, $\kappa\approx\varepsilon/2$. The result becomes $a_k^2=2\varepsilon\Delta E/(\pi^2e^2n')$, the Chklovskii–Shklovskii–Glazman form.

## Density and energy across the strip

Outside the strip the root is $\operatorname{sgn}(u)\sqrt{u^2-b^2}$, because both factors have argument $\pi$ on the left. Thus $\delta\sigma=en'[u-\operatorname{sgn}(u)\sqrt{u^2-b^2}]$, and the definition of $\delta\sigma$ gives

$$n=n_k+n'\operatorname{sgn}(u)\sqrt{u^2-b^2}.$$

The density is continuous, but its slope diverges just outside each end. Inside, with $q=u/b$, the electron energy relative to the inner compressible region is

$$U=eG\int_u^b\sqrt{b^2-v^2}\,dv=\Delta E\left[\frac12-\frac{q\sqrt{1-q^2}+\arcsin q}{\pi}\right],$$

where $eGb^2=2\Delta E/\pi$ was used. It falls from $\Delta E$ to zero, most steeply at the centre.

## Width in terms of voltage and filling

The relation for $l$ gives $\kappa\varepsilon_0=\pi en_0l/(2|V_g|)$. Substitution yields $a_k^2=8(\Delta E/e|V_g|)\,n_0l/n'$, and the gradient then gives

$$\frac{a_k}{l}=\frac{1}{1-s^2}\sqrt{32\,s\,\frac{\Delta E}{e|V_g|}} .$$

At fixed $n_0$ and magnetic field, $l\propto|V_g|$, so both the width and the inverse square root of the gradient grow as $\sqrt{|V_g|}$.

Changing the magnetic field is different. For a cyclotron gap at fixed filling, $\Delta E$ and $s$ are both proportional to $B$, so $a_k\propto B/(1-s^2)$. The strip moves into a different gradient as its gap changes, and a plain $\sqrt B$ law does not result.

Two ratios show where the assumptions of the expansion are met. Dividing by $x_k-l=2ls^2/(1-s^2)$ gives, for every $s$,

$$\frac{a_k}{x_k-l}=\sqrt{\frac{8\Delta E}{e|V_g|}}\;s^{-3/2}.$$

The strip is narrow compared with its distance from the edge only if $s\gg(8\Delta E/e|V_g|)^{1/3}$, which is 0.31 for the numbers below. This is what the derivation assumes, not a sharp limit on the result: for that gap the width in the ideal model stays within 0.2% of the formula even at $s=0.3$. For $s\to1$ the strip moves into the bulk and widens, but

$$\frac{a_k}{x_k}\to\sqrt{\frac{8\Delta E}{e|V_g|}}$$

stays finite. Within the ideal model the result remains usable there if this ratio is small. In a real sample the gradient becomes very weak in this limit, and density fluctuations can break up the strip.

## The numbers for a gated GaAs structure

Take rough GaAs values: dielectric constant 12.9 and effective mass 0.067 electron masses. With vacuum above, $\kappa=(12.9+1)/2=6.95$. For $|V_g|=2.00$ V,

$$l=\frac{2(6.95)(8.854\times10^{-12})(2.00)}{\pi(1.602\times10^{-19})(3.00\times10^{15})}\ \mathrm m=163.0\ \mathrm{nm}.$$

At 4.50 T each spin-resolved level holds $eB/h=1.088\times10^{11}\ \mathrm{cm^{-2}}$. The bulk filling is 2.757. The strip at filling 2 has

$$s=\frac{2(1.088)}{3.00}=0.725,\qquad x_k=163.0\times\frac{1.526}{0.474}=525\ \mathrm{nm},$$

$$n'=\frac{3.00\times10^{11}(0.4738)^2}{4(163.0)(0.7254)}=1.42\times10^8\ \mathrm{cm^{-2}\,nm^{-1}}.$$

The cyclotron gap is 7.775 meV. The spin splitting, which would lower the gap at filling 2 by about 0.1 meV, is neglected. Then $\Delta E/e|V_g|=0.00389$ and

$$a_k=163.0\times\frac{\sqrt{32(0.7254)(0.00389)}}{0.474}\approx103\ \mathrm{nm}\quad(1.95\times10^3\ \text{bohr}).$$

The strip lies 362 nm inside the edge of the gas.

The numerical solution quoted at the start uses the full curved density and the response of the gate, and finds the strip from the equilibrium inequalities. The outer edge of the gas is held at $l$, which neglects a shift of about $0.01\,l$ towards the gate. Its width, 102.8 nm, is 0.6% below the formula. The mesh cell at the strip end is 0.66 nm, so this difference is not resolved; the mesh-free value is 103.3 nm, about 0.1% below the formula.

Between one quarter and one sixteenth of the gap, the width on this mesh varies as the gap to the power 0.496. At one sixteenth of the gap, making $l$ four times larger divides the gradient by four at fixed $s$. The width then rises from 25.9 to 51.6 nm, a power of $-0.497$ in the gradient. These widths are uncertain by about 0.1 nm, and the departures of the powers from $\pm1/2$ come from the mesh: without it the powers are 0.500 and $-0.500$.

The close agreement at full gap has a partial explanation. From the profile,

$$\frac{n''}{n'}=-\frac{1}{2(x-l)}-\frac{3}{2(x+l)},$$

which is $-0.0036\ \mathrm{nm^{-1}}$ at the strip. Over the half-width the gradient thus changes by about 18%. Reversing $u$ and also exchanging densities above and below $n_k$ leaves the local strip problem unchanged except for the sign of $n''$. The width cannot depend on that sign, so the correction from $n''$ begins at second order: it is $+\tfrac18(n''b/n')^2\approx+0.4\%$. The third derivative enters at the same order in $b$, as $-\tfrac1{16}n'''b^2/n'\approx-0.3\%$, and the response of the gate adds about $-0.2\%$. The corrections are small and largely cancel.

## What a real structure changes

The density and field are ordinary for gated GaAs heterostructures, and the assumed mobility of $10^6\ \mathrm{cm^2/(V\,s)}$ describes a good one. The assumption most clearly broken is that gate and gas share a plane: the gas usually lies tens of nanometres or more below the surface. For a depth $d$, a line charge $\lambda$ in the semiconductor and its image give, at lateral distance $r$ in the gas,

$$\phi=-\frac{\lambda}{2\pi\varepsilon_0\varepsilon_1}\left[\ln r+\frac{\varepsilon_1-1}{\varepsilon_1+1}\ln\sqrt{r^2+4d^2}\right].$$

For $r\gg2d$ the logarithms combine to $-(\lambda/2\pi\varepsilon_0\kappa)\ln r$. For $r\ll2d$ the image term is nearly constant, and $\kappa$ is replaced by $\varepsilon_1$. A strip much narrower than $2d$ would therefore be wider by a factor $\sqrt{12.9/6.95}=1.36$ at the same gradient. With $d=60$ nm and the background density held fixed, the numerical width is 135.0 nm, or 1.31 times the coplanar value. Burial also changes the background and the response of the gate, since $d/l=0.37$ is not small; those changes are not included in the 135 nm. The model also treats any charge on the exposed semiconductor surface as fixed and uniform, and counts it in $n_0$. If surface states exchange charge when the gate voltage changes, the edge profile changes too.

Among the other effects on the filling-2 strip, temperature and orbital size shorten its flat part. At 1.5 K temperature alone matters about as much as burial, and the two together leave roughly half of the ideal width flat:

- **Orbital size.** The magnetic length is 12.1 nm, so the strip is about 8.5 magnetic lengths wide. The steepest energy drop over one magnetic length is 15% of the gap, so the local description is good but not perfect. Gaussian orbitals centred at the two ends overlap by about $10^{-8}$. The upper level's orbital is the first excited one, which multiplies this by $a_k/(\sqrt2\,\ell_B)\approx6$. The overlap is still tiny; this indicates weak direct tunnelling but is not a tunnelling rate.
- **Temperature.** At 1.5 K, $k_BT=0.129$ meV. The electron energy lies within $k_BT$ of its plateau value over 4.8 nm at each end. The blur reaches much further. The excess density near an end is only one or two per cent of what the upper level, with both spins, can hold, so the level must lie about $4k_BT$ above the chemical potential there, and the effective jump across the strip is also reduced. Solving the local equilibrium with Fermi occupation gives a blur of about 15 to 20 nm at each end, depending on how flatness is defined, so the flat part is 60 to 75 nm rather than 103 nm.
- **Scattering.** The mobility corresponds to $\hbar/\tau=0.017$ meV, far below the gap. This transport estimate does not measure level broadening by small-angle scattering or slow density fluctuations.
- **Gate field.** The mean field across the depleted gap is 0.061 MV/cm, below the rough breakdown scale of 0.4 MV/cm for GaAs. The ideal thin gate has a divergent field at its edge, so the mean does not settle the local breakdown question.

The strip at filling 1 is a case where the formula fails. The bare Zeeman splitting, for a rough $g$-factor of magnitude 0.44, is 0.115 meV, slightly below $k_BT$. The formula returns 4.8 nm, less than half a magnetic length. Neither condition for a classical incompressible strip is met. Exchange could enlarge the spin gap, but that requires a theory of interactions beyond the electrostatics used here.

The remaining values are in the numerical output.

## Table of computed values

```
dielectric constant of GaAs (rough): 12.9
mean dielectric constant kappa: 6.95
effective mass (rough): 0.067 electron masses
bulk density n0: 3.00e+11 cm^-2
gate voltage magnitude: 2.00 V
magnetic field: 4.50 T
temperature: 1.50 K
depletion half-width l: 163.0 nm
full depleted gap 2l: 326.0 nm
density of one spin-resolved level: 1.088e+11 cm^-2
bulk filling factor: 2.757
density ratio s at filling 2: 0.7254
cyclotron gap: 7.775 meV
strip position x_k at filling 2: 525.1 nm
distance of strip from 2DEG edge: 362.1 nm
density gradient at strip: 1.424e+08 cm^-2 per nm
strip width from formula: 103.4 nm
strip width from formula: 1953 bohr
strip width, full numerical solution: 102.8 nm
mesh cell at strip end: 0.66 nm
strip middle, full numerical solution: 524.8 nm
numerical/formula width, full gap: 0.9944
numerical/formula width, gap/16: 1.0031
numerical/formula width, filling 1, gap/16: 0.9942
numerical width, gap/4: 51.57 nm
numerical width, gap/16: 25.92 nm
numerical width, gap/16 and gradient/4: 51.64 nm
power of gap found numerically: 0.496
power of gradient found numerically: -0.497
largest profile error, gap/16: 0.0062 of the gap
Coulomb-integral drop across depleted gap: 3.141593 E0 l
Coulomb-integral drop across strip: 1.570796 G b^2
assumed 2DEG depth: 60 nm
numerical strip width with this depth: 135.0 nm
width ratio, buried/coplanar: 1.313
depth over depletion half-width: 0.368
magnetic length: 12.09 nm
strip width over magnetic length: 8.55
peak energy drop per magnetic length: 0.149 of the gap
Gaussian orbital overlap across strip: 1.2e-08
thermal energy kT: 0.129 meV
thermally blurred length at each strip end: 4.8 nm
bare Zeeman splitting (g = 0.44): 0.115 meV
filling-1 strip width, bare Zeeman gap: 4.84 nm
zero-field screening length: 2.74 nm
assumed mobility: 1.0e+06 cm^2/(V s)
transport broadening hbar/tau: 0.0173 meV
mean field in depleted gap: 0.0613 MV/cm
gap over gate energy: 0.00389
```
